# Can the minimum conflict count of a mask assignment be found block by block?

## Question

I am decomposing a contact layer for triple patterning. Each contact goes onto one of three masks, and two contacts that are too close for one exposure count as a conflict if they share a mask. The conflict graph is connected, but it falls apart at certain contacts: remove one of them and the rest splits into separate pieces.

I would like to solve each biconnected block separately and add up the minimum conflict counts. My worry is the shared contacts. Two blocks that meet in a contact may want it on different masks, and repairing the disagreement might cost extra conflicts. Is the sum of the block minima really the minimum of the whole graph, and how are the block solutions put together? My smallest case is two groups of four mutually conflicting contacts with one contact in common.

## Answer

Yes, the minima add. When two blocks disagree about a shared contact, relabel the masks throughout one of them. This removes the disagreement and leaves every conflict count unchanged. The proof follows, and then your case.

### Premises and notation

- The conflict graph $G=(V,E)$ is finite, simple and connected. Its vertices are the features, and an edge joins two features that are too close to be printed by the same exposure.
- There are $k$ masks. Each feature is assigned whole to one mask, so there are no stitches. An assignment is a map $c:V\to\{1,\dots,k\}$.
- The masks are interchangeable: the same spacing rule holds on each of them, and each conflict counts 1 whichever mask it is on.
- No feature is precoloured, so all $k^{|V|}$ assignments are allowed.

The conflict count of an assignment is

$$N_G(c)=\sum_{uv\in E}\delta_{c(u),c(v)},\qquad m(G)=\min_c N_G(c),$$

where $\delta_{pq}$ is 1 for $p=q$ and 0 otherwise.

A *cut vertex* of a connected graph is a vertex whose removal leaves at least two components. A *block* of $G$ is a maximal connected subgraph that has no cut vertex of its own. A single edge with its two ends has no cut vertex, so it may be a block. The claim is

$$\boxed{\,m(G)=\sum_{B\ \text{block of}\ G} m(B)\,}$$

### Step 1: relabelling masks costs nothing

Let $\pi$ be a permutation of the labels $1,\dots,k$. Since $\pi$ is one-to-one, $\pi(c(u))=\pi(c(v))$ holds exactly when $c(u)=c(v)$. Each term of the sum is therefore unchanged, and for every graph $H$

$$N_H(\pi\circ c)=N_H(c).$$

This step uses both the interchangeability of the masks and the absence of precoloured features. The first makes the count depend on equality of labels alone, and the second makes $\pi\circ c$ an allowed assignment.

### Step 2: splitting at a cut vertex

Suppose $G$ has a cut vertex $v$. Let $C_1$ be the vertex set of one component of $G-v$, and let $C_2$ contain the vertices of all the other components. Let $G_i$ be the subgraph of $G$ induced on $C_i\cup\{v\}$, for $i=1,2$.

These two pieces have the following properties.

1. They share the vertex $v$ and no other.
2. Each edge of $G$ lies in exactly one of them. No edge joins $C_1$ to $C_2$, because these sets consist of different components of $G-v$. An edge at $v$ has its other end in $C_1$ or in $C_2$, but not in both.
3. Each piece is connected. As $G$ is connected, every component of $G-v$ contains a neighbour of $v$, so all components in a piece are tied together through $v$.
4. Each piece has at least two vertices, and fewer vertices than $G$.

### Step 3: the minima of the two pieces add

**Lower bound.** Take any assignment $c$ of $G$ and let $c_i$ be its restriction to $G_i$. By property 2 the sum over edges separates:

$$N_G(c)=N_{G_1}(c_1)+N_{G_2}(c_2)\ \ge\ m(G_1)+m(G_2).$$

This holds for every $c$, including one that minimises the left-hand side. Hence $m(G)\ge m(G_1)+m(G_2)$.

**Upper bound.** Let $a_1$ and $a_2$ be optimal assignments of $G_1$ and $G_2$, found independently. They may disagree at the shared feature: $a_1(v)=p$ and $a_2(v)=q$. Let $\pi$ be the permutation that exchanges $p$ and $q$ and leaves the other labels alone. If $p=q$, it is the identity. Then $\pi(a_2(v))=\pi(q)=p=a_1(v)$, so

$$c(u)=\begin{cases}a_1(u), & u\in C_1\cup\{v\},\\ \pi(a_2(u)), & u\in C_2\cup\{v\},\end{cases}$$

is well defined: the two lines agree at $v$, the one vertex to which both apply. By property 2 and Step 1,

$$N_G(c)=N_{G_1}(a_1)+N_{G_2}(\pi\circ a_2)=N_{G_1}(a_1)+N_{G_2}(a_2)=m(G_1)+m(G_2).$$

So $m(G)\le m(G_1)+m(G_2)$. The two bounds together give

$$m(G)=m(G_1)+m(G_2).$$

### Step 4: the blocks of the pieces are the blocks of the whole

To continue the splitting down to blocks, we need to know that it neither destroys blocks nor creates new ones.

*A connected subgraph $B$ of $G$ without a cut vertex of its own lies entirely in $G_1$ or entirely in $G_2$.* Suppose instead that $B$ contains $x\in C_1$ and $y\in C_2$. Every path in $B$ from $x$ to $y$ must pass through $v$, because no edge joins $C_1$ to $C_2$. Removing $v$ from $B$ thus separates $x$ from $y$, which makes $v$ a cut vertex of $B$. This contradicts the assumption.

*Every block of $G$ is a block of $G_1$ or of $G_2$.* By the previous statement it lies in one of the pieces. Being maximal in $G$, it is also maximal in the smaller graph.

*Every block $B$ of $G_i$ is a block of $G$.* The piece $G_i$ is connected and has at least two vertices, so each of its vertices belongs to an edge. A single vertex is therefore not maximal, and $B$ has at least two vertices. One of them is in $C_i$. Any connected subgraph of $G$ that contains $B$ and has no cut vertex lies in one piece, and because of that vertex the piece is $G_i$. Maximality in $G_i$ then makes the subgraph equal to $B$.

*No block is counted twice.* A block common to both pieces would need two common vertices, and the pieces share one.

The blocks of $G$ are thus the blocks of $G_1$ together with those of $G_2$, without overlap.

### Step 5: induction

Use induction on the number of vertices. If $G$ has no cut vertex, which includes the case of a single vertex, $G$ is its own single block and the claim reads $m(G)=m(G)$. Otherwise split $G$ at a cut vertex. Both pieces are connected and smaller, so the claim holds for them, and Steps 3 and 4 give

$$m(G)=m(G_1)+m(G_2)=\sum_{B\ \text{of}\ G_1}m(B)+\sum_{B\ \text{of}\ G_2}m(B)=\sum_{B\ \text{of}\ G}m(B).$$

This proves the result. $\blacksquare$

The proof also tells you how to assemble the solution. Split until no piece has a cut vertex, solve the blocks, and rejoin the pieces in reverse order. At each joint, relabel one *whole piece* so that the shared feature agrees. Agreements made earlier inside that piece survive, because all its features are relabelled by the same permutation. Each split raises the number of pieces by one, so $b$ blocks need at most $b-1$ relabellings.

### Why precoloured features are excluded

Take three features in a row, $u$–$v$–$w$, with conflict edges $uv$ and $vw$ and two masks. Fix $u$ on mask 1 and $w$ on mask 2. Each edge is a block, and each can be solved without conflict: the first with $v$ on mask 2, the second with $v$ on mask 1. In the whole graph, $v$ on mask 1 conflicts with $u$, and $v$ on mask 2 conflicts with $w$. The minimum is 1, while the block minima add up to 0. The exchange of labels in Step 3 is not allowed here, since it would move a fixed feature.

### How many optimal assignments there are

Let $W(G)$ be the number of assignments that reach $m(G)$. Equality in the lower bound of Step 3 requires that both restrictions be optimal. Conversely, two optimal assignments that agree at $v$ combine into an optimal assignment of $G$. So $W(G)$ counts the pairs of optimal assignments that agree at $v$.

By Step 1, exchanging two labels turns the optimal assignments of $G_i$ with $v$ on one mask into those with $v$ on the other. Each mask at $v$ therefore occurs in $W(G_i)/k$ of them. Summing over the $k$ possible masks at $v$,

$$W(G)=k\cdot\frac{W(G_1)}{k}\cdot\frac{W(G_2)}{k}=\frac{W(G_1)\,W(G_2)}{k}.$$

As $|V|=|V_1|+|V_2|-1$, where $V_i$ is the vertex set of $G_i$, dividing by $k^{|V|}$ gives

$$\frac{W(G)}{k^{|V|}}=\frac{W(G_1)}{k^{|V_1|}}\cdot\frac{W(G_2)}{k^{|V_2|}}.$$

The minima add, and the optimal fractions of all assignments multiply.

### Numerical illustration: two four-contact cliques sharing one contact

Take $k=3$ and a model layout of seven contacts. Two contacts conflict if their centres are less than 100 nm apart. The shared contact $S$ is at the origin. The right-hand group has

- $R_1$ and $R_2$ at $x=$ 60 nm, with $y=$ +40 nm and −40 nm respectively,
- $R_3$ at $x=$ 90 nm, $y=0$.

The left-hand group $L_1,L_2,L_3$ is its mirror image under $x\to-x$.

**The graph.** The centre distances within the right-hand group, including $S$, are:

| Pair | Distance (nm) |
|---|---|
| $S$–$R_1$, $S$–$R_2$ | 72.1 |
| $S$–$R_3$ | 90 |
| $R_1$–$R_2$ | 80 |
| $R_1$–$R_3$, $R_2$–$R_3$ | 50 |

All are below the limit, so these four contacts form a clique with 6 edges, and so do their mirror images. A contact $L_i$ and a contact $R_j$ are at least 120 nm apart in $x$ alone, which exceeds the limit. No edge joins the two sides, and $S$ is a cut vertex. A four-vertex clique stays connected when any one vertex is removed, so the two cliques are the blocks.

**One block.** Four contacts on three masks put at least two contacts on the same mask, so $m\ge1$. Placing exactly two together and the others on the two remaining masks gives one conflict, so $m=1$.

**Joining.** Suppose the blocks were solved separately, with these masks:

| Block | $S$ | First | Second | Third | Conflict |
|---|---|---|---|---|---|
| Left ($L_1,L_2,L_3$) | 1 | 2 | 3 | 1 | $S$–$L_3$ |
| Right ($R_1,R_2,R_3$) | 2 | 1 | 3 | 3 | $R_2$–$R_3$ |
| Right, masks 1 and 2 exchanged | 1 | 2 | 3 | 3 | $R_2$–$R_3$ |

The first two rows disagree about $S$. After the exchange both blocks have $S$ on mask 1, and the right block still has one conflict. The joined assignment has

$$m(G)=1+1=2$$

conflicts, and by the theorem no assignment has fewer. Moving $S$ alone to mask 1 in the right block, without relabelling $R_1$, would add the conflict $S$–$R_1$ and give 3 in total.

**Counting.** An optimal assignment of one clique is fixed by choosing the pair that shares a mask, in $\binom42$ ways, and distributing the resulting three groups over the three masks, in $3!$ ways. This gives 36 optimal assignments out of $3^4=$ 81, a fraction of 0.444. For the joined graph, $W(G)=W(K_4)^2/3$, where $K_4$ denotes the four-contact clique. That is 432 optimal assignments out of $3^7=$ 2187, a fraction of 0.198, the square of the fraction for one clique. Each of them has exactly two conflicts, one in each clique.